# Bijvoet difference of 111 in zinc blende near the zinc edge: verification in Python

```python
"""Bijvoet difference of 111 and -1-1-1 in zinc blende ZnS near the Zn K edge.

Result under test, with Zn at 0 and S at (1/4,1/4,1/4):
    I(111) - I(-1-1-1) = 64 (a d - b c)
    R = difference / mean = 4 (a d - b c) / (a^2 + b^2 + c^2 + d^2)
where f_Zn = a + i b and f_S = c + i d are the atomic scattering factors in
electron units, I = |F|^2 for the cubic cell, time factor exp(+i w t),
F = sum f exp(+i Q.r), Q = k_out - k_in, and absorption makes b, d positive.
K-edge model: x = photon energy / edge energy, g = K oscillator strength,
    f' = (g/x^2) ln|x^2 - 1|,  f'' = pi g/x^2 above the edge, 0 below.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

r_e = const.physical_constants["classical electron radius"][0]
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sulfur_shift = np.array([.25, .25, .25])
PLUS, MINUS = np.array([1, 1, 1]), np.array([-1, -1, -1])


def cell_intensity(hkl, f_zn, f_s, shift=sulfur_shift):
    """|F|^2 from the explicit sum over the eight atoms of the cubic cell."""
    phase_zn = np.exp(2j * np.pi * (fcc @ hkl))
    phase_s = np.exp(2j * np.pi * ((fcc + shift) @ hkl))
    return abs(f_zn * phase_zn.sum() + f_s * phase_s.sum())**2


def ratio_from_sum(f_zn, f_s, shift=sulfur_shift):
    i_plus = cell_intensity(PLUS, f_zn, f_s, shift)
    i_minus = cell_intensity(MINUS, f_zn, f_s, shift)
    return 2 * (i_plus - i_minus) / (i_plus + i_minus)


def difference_formula(f_zn, f_s):
    return 64 * (f_zn.real * f_s.imag - f_zn.imag * f_s.real)


def ratio_formula(f_zn, f_s):
    return difference_formula(f_zn, f_s) / (
        16 * (abs(f_zn)**2 + abs(f_s)**2))


def edge_term(x, g):
    """Sharp-edge K-shell f' + i f''."""
    return g / x**2 * (np.log(abs(x**2 - 1)) + 1j * np.pi * (x > 1))


def damped_edge_term(x, g, width):
    """Sum over damped oscillators, by quadrature; width is Gamma/w_K."""
    def response(s):
        return 2 / s**3 * x**2 / (x**2 - s**2 - 1j * width * x)
    cuts = [1.0, x, 2.0] if x > 1 else [1.0, 2.0]
    # Extra cuts close to the resonance let the quadrature resolve it.
    near = [x + m * width for m in (-10, -1, 1, 10)]
    cuts = sorted(cuts + [p for p in near if 1 < p < 2])
    total = 0j
    for low, high in list(zip(cuts[:-1], cuts[1:])) + [(2.0, np.inf)]:
        re = quad(lambda s: response(s).real, low, high, limit=300)[0]
        im = quad(lambda s: response(s).imag, low, high, limit=300)[0]
        total += re + 1j * im
    return g * (total - 1)


# Model inputs
edge_keV, cell_nm = 9.7, 0.54
f0_zn, real_s = 25.0, 12.0
g_K, back_zn, imag_s = 1.2, 0.5, 0.4
level_width = 2e-4
x_values = {"below": 0.995, "above": 1.005}
f_s = complex(real_s, imag_s)

# Time-domain test: real oscillators and retarded signals, driving w = 1.
def driven_motion(w0, gamma):
    def rhs(t, y):
        return [y[1], np.cos(t) - gamma * y[1] - w0**2 * y[0]]
    return solve_ivp(rhs, (0, 260), [0, 0], method="DOP853",
                     rtol=1e-10, atol=1e-12, dense_output=True).sol


def acceleration(t, free, bound, w0, gamma, motion):
    position, velocity = motion(t)
    return free * np.cos(t) + bound * (
        np.cos(t) - gamma * velocity - w0**2 * position)


zn_model = (16.0, 2.0, 0.95, 0.2)
s_model = (10.0, 2.0, 0.60, 0.3)
zn_motion, s_motion = driven_motion(*zn_model[2:]), driven_motion(*s_model[2:])
times = 230 + 2 * np.pi * np.arange(64) / 64


def time_domain_intensity(hkl):
    q = 2 * np.pi * hkl
    sideways = 5.0 * np.array([1, -1, 0])
    k_in, k_out = sideways - q / 2, sideways + q / 2
    assert np.isclose(k_in @ k_in, k_out @ k_out)
    signal = np.zeros_like(times)
    for site in fcc:
        for r, model, motion in ((site, zn_model, zn_motion),
                                 (site + sulfur_shift, s_model, s_motion)):
            emitted = times - k_in @ r + k_out @ r
            signal += acceleration(emitted, *model, motion)
    return 2 * np.mean(signal**2)


def oscillator_factor(free, bound, w0, gamma):
    return free + bound / (1 - w0**2 - 1j * gamma)


test_zn, test_s = oscillator_factor(*zn_model), oscillator_factor(*s_model)
time_plus = time_domain_intensity(PLUS)
time_minus = time_domain_intensity(MINUS)
time_ratio = 2 * (time_plus - time_minus) / (time_plus + time_minus)
assert np.isclose(time_plus - time_minus,
                  difference_formula(test_zn, test_s), rtol=1e-5)
assert np.isclose(time_ratio, ratio_formula(test_zn, test_s), rtol=1e-5)
assert time_plus < time_minus

# Absorption cross-section from dissipated power over incident flux, in SI.
omega = edge_keV * 1e3 * const.e / const.hbar
field = 1.0
speed = const.e * field / (const.m_e * omega) * zn_motion(times)[1]
power = zn_model[1] * const.m_e * zn_model[3] * omega * np.mean(speed**2)
sigma_power = power / (0.5 * const.epsilon_0 * const.c * field**2)
sigma_optical = 2 * r_e * (2 * np.pi * const.c / omega) * test_zn.imag
assert np.isclose(sigma_power, sigma_optical, rtol=1e-5)

# Dispersion integral and damped edge against the closed edge formula.
for x in x_values.values():
    if x > 1:
        near_part = quad(lambda s: -2 / (s * (x + s)), 1, 3,
                         weight="cauchy", wvar=x, limit=300)[0]
    else:
        near_part = quad(lambda s: 2 / (s * (x**2 - s**2)), 1, 3,
                         limit=300)[0]
    far_part = quad(lambda s: 2 / (s * (x**2 - s**2)), 3, np.inf)[0]
    assert np.isclose(g_K * (near_part + far_part),
                      edge_term(x, g_K).real, rtol=1e-6)
    # Remaining difference is of the order of width / detuning.
    assert abs(damped_edge_term(x, g_K, 2e-5) - edge_term(x, g_K)) < 0.01

# Reflection families, equal-phase condition and reversed polarity.
f_test = 19.0 + 4.0j
family = [np.array(s) for s in itertools.product((1, -1), repeat=3)]
strong = [cell_intensity(h, f_test, f_s) for h in family if np.prod(h) < 0]
weak = [cell_intensity(h, f_test, f_s) for h in family if np.prod(h) > 0]
assert len(strong) == len(weak) == 4
assert np.ptp(strong) < 1e-8 and np.ptp(weak) < 1e-8
assert min(strong) > max(weak)
for hkl in (np.array([2, 0, 0]), np.array([2, 2, 0])):
    assert np.isclose(cell_intensity(hkl, f_test, f_s),
                      cell_intensity(-hkl, f_test, f_s))
assert abs(ratio_from_sum(1.7 * f_s, f_s)) < 1e-12
assert np.isclose(ratio_from_sum(f_test, f_s, -sulfur_shift),
                  -ratio_from_sum(f_test, f_s))

# Face assignment: heights of S neighbours of Zn in units of d(111).
candidates = np.array([site + sulfur_shift + np.array(n) for site in fcc
                       for n in itertools.product((-1, 0, 1), repeat=3)])
distances = np.linalg.norm(candidates, axis=1)
neighbours = candidates[np.isclose(distances, distances.min())]
heights = neighbours @ PLUS
bonds_up, bonds_down = int(np.sum(heights > 0)), int(np.sum(heights < 0))
assert (bonds_up, bonds_down) == (1, 3)

print("MODEL INPUTS")
print(f"edge energy = {edge_keV:.2f} keV")
print(f"cubic cell edge = {cell_nm:.3f} nm")
print(f"f0 Zn = {f0_zn:.1f} electrons")
print(f"real part S = {real_s:.1f} electrons")
print(f"K oscillator strength g = {g_K:.2f} (no unit)")
print(f"background f'' Zn = {back_zn:.2f} electrons")
print(f"f'' S = {imag_s:.2f} electrons")
print(f"relative level width = {level_width:.1e} (no unit)")
print(f"classical electron radius = {r_e:.5e} m")
d_nm = cell_nm / np.sqrt(3)
print(f"d(111) = {d_nm:.4f} nm")
print(f"S neighbours above, below Zn = {bonds_up}, {bonds_down}")
print(f"their heights = {heights.max():.2f}, {heights.min():.2f} d(111)")
print("TIME-DOMAIN TEST (separate oscillator model)")
print(f"R from time signals = {time_ratio:.6f} (no unit)")
print(f"R from formula = {ratio_formula(test_zn, test_s):.6f} (no unit)")

quotients, ratios = {}, {}
for label, x in x_values.items():
    energy = x * edge_keV
    wavelength = const.h * const.c / (energy * 1e3 * const.e)
    theta = np.degrees(np.arcsin(wavelength * 1e9 / (2 * d_nm)))
    k_term = edge_term(x, g_K)
    f_zn = f0_zn + 1j * back_zn + k_term
    i_plus = cell_intensity(PLUS, f_zn, f_s)
    i_minus = cell_intensity(MINUS, f_zn, f_s)
    ratios[label] = ratio_from_sum(f_zn, f_s)
    assert np.isclose(i_plus - i_minus, difference_formula(f_zn, f_s))
    assert np.isclose(ratios[label], ratio_formula(f_zn, f_s))
    quotients[label] = i_plus / i_minus
    no_s_absorption = ratio_from_sum(f_zn, complex(real_s, 0))
    f_damped = (f0_zn + 1j * back_zn
                + damped_edge_term(x, g_K, level_width))
    damped_ratio = ratio_from_sum(f_damped, f_s)
    assert abs(damped_ratio - ratios[label]) < 0.01
    print(f"{label.upper()} THE EDGE, x = {x:.3f}")
    print(f"photon energy = {energy:.4f} keV")
    print(f"wavelength = {wavelength * 1e9:.5f} nm")
    print(f"Bragg angle = {theta:.2f} degrees")
    print(f"K-shell f' = {k_term.real:.3f} electrons")
    print(f"Zn real part a = {f_zn.real:.3f} electrons")
    print(f"Zn imaginary part b = {f_zn.imag:.3f} electrons")
    print(f"a d = {f_zn.real * imag_s:.3f} electrons^2")
    print(f"b c = {f_zn.imag * real_s:.3f} electrons^2")
    print(f"|F(111)|^2 = {i_plus:.1f} electrons^2")
    print(f"|F(-1-1-1)|^2 = {i_minus:.1f} electrons^2")
    print(f"r_e^2|F(111)|^2 = {r_e**2 * i_plus:.4e} m^2/sr")
    print(f"r_e^2|F(-1-1-1)|^2 = {r_e**2 * i_minus:.4e} m^2/sr")
    print(f"difference = {r_e**2 * (i_plus - i_minus):.4e} m^2/sr")
    print(f"Bijvoet ratio R = {ratios[label]:.4f} (no unit)")
    print(f"R without S absorption = {no_s_absorption:.4f} (no unit)")
    print(f"R with level width = {damped_ratio:.4f} (no unit)")
    print(f"I(111)/I(-1-1-1) = {quotients[label]:.4f} (no unit)")

assert ratios["above"] < 0 < ratios["below"]
double_quotient = quotients["above"] / quotients["below"]
print(f"double quotient D = {double_quotient:.4f} (no unit)")
print(f"D for reversed polarity = {1 / double_quotient:.4f} (no unit)")
print("checks complete")
```

Output:

```
MODEL INPUTS
edge energy = 9.70 keV
cubic cell edge = 0.540 nm
f0 Zn = 25.0 electrons
real part S = 12.0 electrons
K oscillator strength g = 1.20 (no unit)
background f'' Zn = 0.50 electrons
f'' S = 0.40 electrons
relative level width = 2.0e-04 (no unit)
classical electron radius = 2.81794e-15 m
d(111) = 0.3118 nm
S neighbours above, below Zn = 1, 3
their heights = 0.75, -0.25 d(111)
TIME-DOMAIN TEST (separate oscillator model)
R from time signals = -0.498660 (no unit)
R from formula = -0.498660 (no unit)
BELOW THE EDGE, x = 0.995
photon energy = 9.6515 keV
wavelength = 0.12846 nm
Bragg angle = 11.89 degrees
K-shell f' = -5.585 electrons
Zn real part a = 19.415 electrons
Zn imaginary part b = 0.500 electrons
a d = 7.766 electrons^2
b c = 6.000 electrons^2
|F(111)|^2 = 8398.2 electrons^2
|F(-1-1-1)|^2 = 8285.2 electrons^2
r_e^2|F(111)|^2 = 6.6688e-26 m^2/sr
r_e^2|F(-1-1-1)|^2 = 6.5791e-26 m^2/sr
difference = 8.9752e-28 m^2/sr
Bijvoet ratio R = 0.0135 (no unit)
R without S absorption = -0.0460 (no unit)
R with level width = 0.0115 (no unit)
I(111)/I(-1-1-1) = 1.0136 (no unit)
ABOVE THE EDGE, x = 1.005
photon energy = 9.7485 keV
wavelength = 0.12718 nm
Bragg angle = 11.77 degrees
K-shell f' = -5.468 electrons
Zn real part a = 19.532 electrons
Zn imaginary part b = 4.232 electrons
a d = 7.813 electrons^2
b c = 50.790 electrons^2
|F(111)|^2 = 7321.7 electrons^2
|F(-1-1-1)|^2 = 10072.2 electrons^2
r_e^2|F(111)|^2 = 5.8140e-26 m^2/sr
r_e^2|F(-1-1-1)|^2 = 7.9981e-26 m^2/sr
difference = -2.1841e-26 m^2/sr
Bijvoet ratio R = -0.3163 (no unit)
R without S absorption = -0.3739 (no unit)
R with level width = -0.3141 (no unit)
I(111)/I(-1-1-1) = 0.7269 (no unit)
double quotient D = 0.7171 (no unit)
D for reversed polarity = 1.3944 (no unit)
checks complete
```
